# Proton Mobility Through Connected Dopant Traps: Kinetic Monte Carlo in Perovskites: verification in Python

```python
# Proton diffusion on the oxygen sites of a randomly doped cubic perovskite.
# Result under test: D/D0 = G(b) / (1 - c + c*b), b = exp(depth/kT), where
# c = fraction of oxygens touching a dopant (traps), G = relative conductance
# of a network with trap-trap bonds b and all other bonds 1.
# Activation energy: Ea = Em + depth*(P - s), P = trapped probability,
# s = share of network dissipation located in trap-trap bonds.
# Null-event kinetic Monte Carlo is compared with the network minimum.
# Lengths inside the lattice routines are in units of the cubic cell edge.
import numpy as np
from scipy import constants as const
from scipy import ndimage
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(20517)
k_ev = const.k / const.e
cell_nm, barrier, depth = 0.42, 0.20, 0.25
attempt, temperature = 1.0e13, 600.0
kT = k_ev * temperature
b_work = np.exp(depth / kT)


def make_lattice(size):
    index = np.arange(size**3).reshape(size, size, size)
    axes = np.eye(3)
    first, second, step, face1, face2 = [], [], [], [], []

    def oxygen(d, sign):
        base = index if sign > 0 else np.roll(index, 1, axis=d)
        return d * size**3 + base.ravel()

    def orientation(axis, direction, sign):
        return 2 * ((direction - axis) % 3 - 1) + int(sign > 0)

    for d1, d2 in ((0, 1), (0, 2), (1, 2)):
        for s1 in (-1, 1):
            for s2 in (-1, 1):
                first.append(oxygen(d1, s1))
                second.append(oxygen(d2, s2))
                move = 0.5 * (s2 * axes[d2] - s1 * axes[d1])
                step.append(np.tile(move, (size**3, 1)))
                face1.append(np.full(size**3, orientation(d1, d2, s2)))
                face2.append(np.full(size**3, orientation(d2, d1, s1)))
    return dict(size=size, n=3 * size**3, i=np.concatenate(first),
                j=np.concatenate(second), step=np.concatenate(step),
                face_i=np.concatenate(face1), face_j=np.concatenate(face2))


def random_dopants(size, x):
    flat = np.zeros(size**3, dtype=int)
    flat[rng.permutation(size**3)[:int(round(x * size**3))]] = 1
    return flat.reshape(size, size, size)


def dopant_neighbours(dop):
    return np.concatenate([(dop + np.roll(dop, -1, axis=d)).ravel()
                           for d in range(3)])


def dissipation(n, i, j, step, g):
    """Minimum of sum g*(step+u_j-u_i)^2, resolved by bond, three axes summed."""
    adjacency = coo_matrix((np.concatenate((g, g)),
                            (np.concatenate((i, j)), np.concatenate((j, i)))),
                           shape=(n, n)).tocsr()
    diag = np.asarray(adjacency.sum(axis=1)).ravel()[:, None]
    res = np.column_stack([np.bincount(i, g * step[:, d], minlength=n)
                           - np.bincount(j, g * step[:, d], minlength=n)
                           for d in range(3)])
    u = np.zeros((n, 3))
    z = res / diag
    p = z.copy()
    rz = np.sum(res * z, axis=0)
    target = 1e-16 * np.sum(g[:, None] * step**2)
    for _ in range(20000):
        if rz.max() <= target:
            break
        lp = diag * p - adjacency @ p
        alpha = rz / (np.sum(p * lp, axis=0) + 1e-300)
        u += alpha * p
        res -= alpha * lp
        z = res / diag
        new = np.sum(res * z, axis=0)
        p = z + (new / (rz + 1e-300)) * p
        rz = new
    else:
        raise RuntimeError("network solver did not converge")
    return g * np.sum((step + u[j] - u[i])**2, axis=1)


def network(lat, weight, g=None):
    if g is None:
        g = np.minimum(weight[lat["i"]], weight[lat["j"]])
    heat = dissipation(lat["n"], lat["i"], lat["j"], lat["step"], g)
    return heat.sum() / (2 * weight.sum()), heat


def analyse(lat, dop, b):
    trap = dopant_neighbours(dop) > 0
    weight = np.where(trap, b, 1.0)
    ratio, heat = network(lat, weight)
    both = trap[lat["i"]] & trap[lat["j"]]
    conductance = heat.sum() / (2 * lat["n"])
    share = heat[both].sum() / heat.sum()
    trapped = weight[trap].sum() / weight.sum()
    assert 1 - 1e-6 <= conductance <= 1 + both.mean() * (b - 1) + 1e-6
    return ratio, conductance, share, barrier + depth * (trapped - share)


def walk(lat, weight, every_exit_costs=False, walkers=2000, n1=2000, n2=6000):
    source = np.concatenate((lat["i"], lat["j"]))
    order = np.argsort(source, kind="stable")
    source = source[order]
    target = np.concatenate((lat["j"], lat["i"]))[order]
    moves = np.concatenate((lat["step"], -lat["step"]))[order]
    if every_exit_costs:
        accept = 1 / weight[source]
    else:
        accept = np.minimum(1, weight[target] / weight[source])
    site = rng.choice(lat["n"], size=walkers, p=weight / weight.sum())
    position = np.zeros((walkers, 3))
    for count in range(1, n2 + 1):
        slot = 8 * site + rng.integers(0, 8, walkers)
        hop = rng.random(walkers) < accept[slot]
        site = np.where(hop, target[slot], site)
        position += moves.take(slot, axis=0) * hop[:, None]
        if count == 1:
            initial = hop.mean()
        if count == n1:
            early = np.sum(position**2, axis=1)
    gain = (np.sum(position**2, axis=1) - early) / (0.5 * (n2 - n1))
    return gain.mean(), gain.std(ddof=1) / np.sqrt(walkers), initial


def trap_components(lat, trap):
    keep = trap[lat["i"]] & trap[lat["j"]]
    graph = coo_matrix((np.ones(keep.sum()), (lat["i"][keep], lat["j"][keep])),
                       shape=(lat["n"], lat["n"]))
    return connected_components(graph, directed=False)[0] - np.sum(~trap)


def dopant_components(dop):
    index = np.arange(dop.size).reshape(dop.shape)
    shifts = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, 1, 0), (1, -1, 0),
              (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1)]
    rows, cols = [], []
    for shift in shifts:
        keep = (dop * np.roll(dop, shift, axis=(0, 1, 2))) > 0
        rows.append(index[keep])
        cols.append(np.roll(index, shift, axis=(0, 1, 2))[keep])
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    graph = coo_matrix((np.ones(rows.size), (rows, cols)),
                       shape=(dop.size, dop.size))
    return connected_components(graph, directed=False)[0] - np.sum(dop == 0)


def spanning_threshold(size, shell, samples=40):
    structure = ndimage.generate_binary_structure(3, shell)
    found = []
    for _ in range(samples):
        field = rng.random((size, size, size))
        low, high = 0.03, 0.55
        for _ in range(11):
            middle = 0.5 * (low + high)
            label, _ = ndimage.label(field < middle, structure=structure)
            common = np.intersect1d(label[0], label[-1])
            if np.any(common > 0):
                high = middle
            else:
                low = middle
        found.append(0.5 * (low + high))
    return np.mean(found), np.std(found, ddof=1) / np.sqrt(samples)


def trap_fraction(x):
    return 2 * x - x**2


def bond_fraction(x):
    return x + (1 - x) * x**2


gamma0 = attempt / 4 * np.exp(-barrier / kT)
d_host = 2 / 3 * gamma0 * (cell_nm * 1e-7)**2
print(f"cell {cell_nm:.2f} nm; host barrier {barrier:.2f} eV; trap depth {depth:.2f} eV")
print(f"attempt frequency {attempt:.1e} 1/s; T {temperature:.0f} K; kT {kT:.5f} eV")
print(f"trap weight b {b_work:.2f}; hop rate per neighbour {gamma0:.3e} 1/s")
print(f"undoped D {d_host:.3e} cm2/s; mobility {d_host / kT:.3e} cm2/Vs")

# Counts of trap oxygens and trap-trap bonds in a large random crystal.
large = make_lattice(24)
large_trap = dopant_neighbours(random_dopants(24, 0.20)) > 0
c_count = large_trap.mean()
f_count = np.mean(large_trap[large["i"]] & large_trap[large["j"]])
assert abs(c_count - trap_fraction(0.20)) < 0.005
assert abs(f_count - bond_fraction(0.20)) < 0.005
print(f"x=0.20 trap oxygens: counted {c_count:.4f}, formula {trap_fraction(0.20):.4f}")
print(f"x=0.20 trap-trap bonds: counted {f_count:.4f}, formula {bond_fraction(0.20):.4f}")

# Connectivity and spanning thresholds.
lat = make_lattice(12)
for x in (0.05, 0.12, 0.20):
    dop = random_dopants(12, x)
    assert trap_components(lat, dopant_neighbours(dop) > 0) == dopant_components(dop)
small_pc, small_err = spanning_threshold(16, 2)
large_pc, large_err = spanning_threshold(32, 2)
near_pc, near_err = spanning_threshold(32, 1)
assert 0.127 < large_pc < 0.152 and abs(small_pc - large_pc) < 0.02
assert abs(near_pc - 0.3116) < 0.015  # established simple-cubic site threshold
print(f"spanning x, 18 neighbours, 16 cells: {small_pc:.4f} +/- {small_err:.4f}")
print(f"spanning x, 18 neighbours, 32 cells: {large_pc:.4f} +/- {large_err:.4f}")
print(f"spanning x, 6 neighbours, 32 cells: {near_pc:.4f} +/- {near_err:.4f}")

# Composition scan, averaged over independent periodic crystals.
xs = np.array([0, 0.02, 0.05, 0.08, 0.12, 0.16, 0.20, 0.25, 0.30, 0.40])
ratios = []
print("scan at 600 K, 12 cells per edge, 4 crystals: x, D/D0, error, G, s, Ea/eV")
for x in xs:
    rows = np.array([analyse(lat, random_dopants(12, x), b_work) for _ in range(4)])
    mean = rows.mean(axis=0)
    error = rows[:, 0].std(ddof=1) / 2
    ratios.append(mean[0])
    print(f"  {x:.2f}  {mean[0]:.4f}  {error:.4f}  {mean[1]:.3f}  {mean[2]:.3f}  {mean[3]:.4f}")
ratios = np.array(ratios)
lowest = int(np.argmin(ratios))
assert 0 < lowest < len(xs) - 1
at30 = ratios[np.flatnonzero(xs == 0.30)[0]]
at20 = ratios[np.flatnonzero(xs == 0.20)[0]]
assert at30 > 1.3 * ratios[lowest] and at30 < 1
print(f"lowest scanned D at x={xs[lowest]:.2f}: {ratios[lowest] * d_host:.3e} cm2/s")
print(f"D at x=0.20: {at20 * d_host:.3e} cm2/s; mobility {at20 * d_host / kT:.3e} cm2/Vs")
print(f"D(0.20)/lowest D {at20 / ratios[lowest]:.3f}; D(0.30)/lowest D {at30 / ratios[lowest]:.3f}")

# Finite-size check.
lat18 = make_lattice(18)
big = np.mean([analyse(lat18, random_dopants(18, 0.20), b_work)[0] for _ in range(2)])
assert abs(big / at20 - 1) < 0.15
print(f"x=0.20 D/D0 in 18-cell crystals: {big:.4f}")

# Random walks and network minima on identical crystals.
print("walk test: x, D/D0 walk, error, D/D0 network, initial walk, initial formula")
for x in (0.05, 0.20, 0.30):
    dop = random_dopants(12, x)
    weight = np.where(dopant_neighbours(dop) > 0, b_work, 1.0)
    exact = network(lat, weight)[0]
    measured, error, initial = walk(lat, weight)
    local = (1 + bond_fraction(x) * (b_work - 1)) / (1 + trap_fraction(x) * (b_work - 1))
    assert abs(measured - exact) < 4 * error and error < 0.1 * exact
    assert abs(initial - local) < 0.055
    print(f"  {x:.2f}  {measured:.4f}  {error:.4f}  {exact:.4f}  {initial:.4f}  {local:.4f}")

# Control in which every exit from a trap must pay the trapping energy.
dop = random_dopants(12, 0.20)
trap = dopant_neighbours(dop) > 0
measured, error, _ = walk(lat, np.where(trap, b_work, 1.0), every_exit_costs=True)
c = trap.mean()
formula = 1 / (1 - c + c * b_work)
assert abs(measured - formula) < 4 * error
print(f"x=0.20 costly-exit control: walk {measured:.5f} +/- {error:.5f}, formula {formula:.5f}")

# Same composition, but no connection between different trap octahedra.
ordered = np.zeros((12, 12, 12), dtype=int)
ordered[::2, ::2, ::2] = 1
ordered[1::2, 1::2, 1::2] = 1
assert trap_components(lat, dopant_neighbours(ordered) > 0) == ordered.sum()
isolated = analyse(lat, ordered, b_work)[0]
at25 = ratios[np.flatnonzero(xs == 0.25)[0]]
assert at25 > 2 * isolated
print(f"x={ordered.mean():.2f} D/D0: isolated ordered traps {isolated:.4f}, random {at25:.4f}")

# Activation energy from dissipation versus a temperature difference.
dop = random_dopants(12, 0.20)
ea_formula = analyse(lat, dop, b_work)[3]
betas, logs = [], []
for temp in (temperature - 3, temperature + 3):
    beta = 1 / (k_ev * temp)
    betas.append(beta)
    logs.append(np.log(analyse(lat, dop, np.exp(depth * beta))[0]) - barrier * beta)
ea_difference = -(logs[1] - logs[0]) / (betas[1] - betas[0])
assert abs(ea_formula - ea_difference) < 3e-4
print(f"one x=0.20 crystal: Ea dissipation {ea_formula:.5f} eV, difference {ea_difference:.5f} eV")

# Colder crystals show the percolation change more sharply.
b_cold = np.exp(depth / (k_ev * 300.0))
cold = {}
for x in (0.05, 0.20):
    cold[x] = np.mean([analyse(lat, random_dopants(12, x), b_cold)
                       for _ in range(2)], axis=0)
    print(f"300 K, x={x:.2f}: D/D0 {cold[x][0]:.3e}, Ea {cold[x][3]:.4f} eV")
assert cold[0.05][3] > 0.40 and cold[0.20][3] < 0.30
assert cold[0.20][0] > 5 * cold[0.05][0]
print(f"300 K D(0.20)/D(0.05): {cold[0.20][0] / cold[0.05][0]:.2f}")


def rotating_network(lattice, weight, speed):
    """Four OH directions per oxygen; speed = rotation rate / transfer rate."""
    n = lattice["n"]
    i = 4 * lattice["i"] + lattice["face_i"]
    j = 4 * lattice["j"] + lattice["face_j"]
    g = np.minimum(weight[lattice["i"]], weight[lattice["j"]])
    sites = 4 * np.arange(n)
    starts, ends = [i], [j]
    for a, z in ((0, 2), (0, 3), (1, 2), (1, 3)):
        starts.append(sites + a)
        ends.append(sites + z)
    steps = np.concatenate((lattice["step"], np.zeros((4 * n, 3))))
    conduct = np.concatenate((g, np.tile(speed * weight, 4)))
    heat = dissipation(4 * n, np.concatenate(starts), np.concatenate(ends), steps, conduct)
    return heat.sum() / (2 * weight.sum())


tiny = make_lattice(4)
assert abs(rotating_network(tiny, np.ones(tiny["n"]), 1e4) - 1) < 0.01

# Rough sizes of neglected effects, using the same crystals for all variants.
lat10 = make_lattice(10)
extra_depth, extra_barrier, rotation_barrier, permittivity = 0.10, 0.05, 0.17, 50.0
shell_distance = np.sqrt(1.25) * cell_nm * 1e-9
tail = const.e / (4 * np.pi * const.epsilon_0 * permittivity * shell_distance)
names = ["base model", "two-dopant site +0.10 eV", "two-dopant site +0.25 eV",
         "trap-trap barrier +0.05 eV", "finite rotation",
         "second-shell attraction", "site blocking"]
effects = {}
for x in (0.08, 0.20):
    samples = []
    for _ in range(2):
        dop = random_dopants(10, x)
        touching = dopant_neighbours(dop)
        trap = touching > 0
        weight = np.where(trap, b_work, 1.0)
        values = [network(lat10, weight)[0]]
        for added in (extra_depth, depth):
            deeper = weight * np.where(touching == 2, np.exp(added / kT), 1.0)
            values.append(network(lat10, deeper)[0])
        g = np.minimum(weight[lat10["i"]], weight[lat10["j"]])
        both = trap[lat10["i"]] & trap[lat10["j"]]
        slower = g * np.where(both, np.exp(-extra_barrier / kT), 1.0)
        values.append(network(lat10, weight, slower)[0])
        speed = np.exp((barrier - rotation_barrier) / kT)
        values.append(rotating_network(lat10, weight, speed))
        shell = []
        for d in range(3):
            side = sum(np.roll(dop, s, axis=q) for q in range(3) if q != d
                       for s in (-1, 1))
            shell.append((side + np.roll(side, -1, axis=d)).ravel())
        values.append(network(lat10, weight * np.exp(tail * np.concatenate(shell) / kT))[0])
        protons = dop.sum()
        log_z = brentq(lambda q: np.sum(np.exp(q) * weight / (1 + np.exp(q) * weight))
                       - protons, -30, 30)
        occupied = np.exp(log_z) * weight / (1 + np.exp(log_z) * weight)
        blocked = (np.exp(log_z) * g * (1 - occupied[lat10["i"]])
                   * (1 - occupied[lat10["j"]]))
        values.append(network(lat10, occupied, blocked)[0])
        samples.append(values)
    effects[x] = np.mean(samples, axis=0)
    trap_occupancy = occupied[trap].mean()

print(f"rotation barrier {rotation_barrier:.2f} eV; permittivity {permittivity:.0f}; tail {tail:.4f} eV")
print("neglected effects: D/D0 at x=0.08, at x=0.20, ratio of the two")
for name, low, high in zip(names, effects[0.08], effects[0.20]):
    print(f"  {name}: {low:.4f}, {high:.4f}, {high / low:.3f}")
print(f"x=0.20 trap occupancy at one proton per dopant: {trap_occupancy:.4f}")
wavenumber = 1000.0
quantum = const.h * const.c * wavenumber * 100 / const.e
wigner = 1 + (quantum / kT)**2 / 24
crossover = quantum / (2 * np.pi * k_ev)
print(f"barrier frequency {wavenumber:.0f} 1/cm: tunnelling factor {wigner:.3f} at 600 K")
print(f"tunnelling crossover temperature {crossover:.1f} K")
print("finished without a failed check")
```

Running it gives:

```
cell 0.42 nm; host barrier 0.20 eV; trap depth 0.25 eV
attempt frequency 1.0e+13 1/s; T 600 K; kT 0.05170 eV
trap weight b 125.87; hop rate per neighbour 5.224e+10 1/s
undoped D 6.144e-05 cm2/s; mobility 1.188e-03 cm2/Vs
x=0.20 trap oxygens: counted 0.3614, formula 0.3600
x=0.20 trap-trap bonds: counted 0.2330, formula 0.2320
spanning x, 18 neighbours, 16 cells: 0.1446 +/- 0.0029
spanning x, 18 neighbours, 32 cells: 0.1400 +/- 0.0013
spanning x, 6 neighbours, 32 cells: 0.3192 +/- 0.0017
scan at 600 K, 12 cells per edge, 4 crystals: x, D/D0, error, G, s, Ea/eV
  0.00  1.0000  0.0000  1.000  0.000  0.2000
  0.02  0.1748  0.0005  1.051  0.002  0.4096
  0.05  0.0875  0.0007  1.148  0.007  0.4312
  0.08  0.0695  0.0013  1.400  0.035  0.4307
  0.12  0.0697  0.0023  2.035  0.152  0.4054
  0.16  0.0983  0.0017  3.696  0.417  0.3411
  0.20  0.1574  0.0075  7.227  0.692  0.2736
  0.25  0.2460  0.0053  13.667  0.857  0.2332
  0.30  0.3316  0.0045  21.468  0.920  0.2180
  0.40  0.5109  0.0057  41.289  0.971  0.2061
lowest scanned D at x=0.08: 4.273e-06 cm2/s
D at x=0.20: 9.670e-06 cm2/s; mobility 1.870e-04 cm2/Vs
D(0.20)/lowest D 2.263; D(0.30)/lowest D 4.768
x=0.20 D/D0 in 18-cell crystals: 0.1485
walk test: x, D/D0 walk, error, D/D0 network, initial walk, initial formula
  0.05  0.0888  0.0025  0.0869  0.5660  0.5723
  0.20  0.1486  0.0041  0.1498  0.6370  0.6522
  0.30  0.3129  0.0082  0.3203  0.7190  0.7162
x=0.20 costly-exit control: walk 0.02142 +/- 0.00060, formula 0.02166
x=0.25 D/D0: isolated ordered traps 0.0235, random 0.2460
one x=0.20 crystal: Ea dissipation 0.26978 eV, difference 0.26978 eV
300 K, x=0.05: D/D0 7.852e-04, Ea 0.4498 eV
300 K, x=0.20: D/D0 1.004e-01, Ea 0.2014 eV
300 K D(0.20)/D(0.05): 127.89
rotation barrier 0.17 eV; permittivity 50; tail 0.0613 eV
neglected effects: D/D0 at x=0.08, at x=0.20, ratio of the two
  base model: 0.0686, 0.1602, 2.336
  two-dopant site +0.10 eV: 0.0542, 0.1039, 1.917
  two-dopant site +0.25 eV: 0.0106, 0.0124, 1.175
  trap-trap barrier +0.05 eV: 0.0660, 0.0869, 1.316
  finite rotation: 0.0465, 0.1110, 2.389
  second-shell attraction: 0.0416, 0.0663, 1.591
  site blocking: 0.0761, 0.1430, 1.878
x=0.20 trap occupancy at one proton per dopant: 0.1804
barrier frequency 1000 1/cm: tunnelling factor 1.240 at 600 K
tunnelling crossover temperature 229.0 K
finished without a failed check
```
